# Zero-Current Elimination of the Electric Field from Coupled Ionic Fluxes: a numerical check

```python
# Result under test: ionic fluxes J = -L (g + z e p) with zero current z.J = 0
# become J = -Lp g, with Lp = L - (L z)(L z)^T / (z^T L z).
# For symmetric positive semidefinite L and z^T L z > 0, Lp is symmetric and
# positive semidefinite, Lp z = 0, and rank Lp = rank L - 1.
# L: Onsager mobility matrix, 1/(eV cm s); z: charge numbers;
# g: chemical-potential gradients, eV/cm; p: potential gradient, V/cm.
# Example: MgAl2O4 layer growing between MgO and Al2O3 (rough parameters).
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar


def solve_zero_current(L, z, g):
    """Solve flux law and current constraint together for J and e p."""
    n = len(z)
    scale = np.max(np.abs(L))
    M = np.zeros((n + 1, n + 1))
    M[:n, :n] = np.eye(n)
    M[:n, n] = L @ z / scale
    M[n, :n] = z
    rhs = np.append(-L @ g / scale, 0.0)
    x = np.linalg.solve(M, rhs)
    return x[:n] * scale, x[n]


def measured_matrix(L, z):
    """Response matrix found by applying unit gradients one at a time."""
    cols = [-solve_zero_current(L, z, e)[0] for e in np.eye(len(z))]
    return np.array(cols).T


def reduced(L, z):
    """Derived formula; also valid for a nonsymmetric L."""
    return L - np.outer(L @ z, z @ L) / (z @ L @ z)


# ---- general tests on random matrices, full rank and singular
rng = np.random.default_rng(4)
n_cases = 0
lowest = np.inf
for n in (2, 3, 4, 5):
    for r in range(2, n + 1):
        for _ in range(10):
            A = rng.normal(size=(n, r))
            L = A @ A.T
            z = rng.choice([-3.0, -2.0, -1.0, 1.0, 2.0, 3.0], size=n)
            if z @ L @ z < 0.05:
                continue
            M = measured_matrix(L, z)
            size = np.linalg.norm(L)
            tol = 1e-9 * size
            assert np.allclose(M, reduced(L, z), atol=tol)
            assert np.allclose(M, M.T, atol=tol)
            low = np.linalg.eigvalsh((M + M.T) / 2)[0]
            assert low > -tol
            assert np.linalg.norm(M @ z) < 10 * tol
            rank_L = np.linalg.matrix_rank(L, tol=tol)
            assert np.linalg.matrix_rank(M, tol=tol) == rank_L - 1
            g = rng.normal(size=n)
            best = minimize_scalar(lambda f: (g + f * z) @ L @ (g + f * z))
            assert abs(best.fun - g @ M @ g) < 1e-7 * size * (g @ g)
            lowest = min(lowest, low / size)
            n_cases += 1
assert n_cases > 50

# ---- Lagrange identity with a symbolic Cholesky factor
a = sp.symbols('a0:6')
A = sp.Matrix([[a[0], 0, 0], [a[1], a[2], 0], [a[3], a[4], a[5]]])
gs = sp.Matrix(sp.symbols('g0:3'))
zs = sp.Matrix(sp.symbols('z0:3'))
Ls = A * A.T
left = (gs.T * Ls * gs)[0] * (zs.T * Ls * zs)[0] - (gs.T * Ls * zs)[0]**2
u, v = A.T * gs, A.T * zs
right = sum((u[i] * v[j] - u[j] * v[i])**2
            for i in range(3) for j in range(i + 1, 3))
assert sp.expand(left - right) == 0

# ---- a nonreciprocal L, three species: symmetry is lost, positivity is kept
# (with two species the reduced matrix is symmetric for any L)
S = np.array([[2.0, 0.3, 0.1], [0.3, 1.0, 0.2], [0.1, 0.2, 0.5]])
K = np.array([[0.0, 0.7, -0.4], [-0.7, 0.0, 0.5], [0.4, -0.5, 0.0]])
z3 = np.array([2.0, 3.0, -2.0])
M = measured_matrix(S + K, z3)
asymmetry = np.linalg.norm(M - M.T) / np.linalg.norm(M)
assert asymmetry > 0.01
assert np.linalg.eigvalsh((M + M.T) / 2)[0] > -1e-12
assert np.allclose(measured_matrix((S + K).T, z3), M.T)

# ---- indefinite L: positivity can fail
bad = measured_matrix(np.diag([1.0, -0.2]), np.array([1.0, 1.0]))
bad_low = np.linalg.eigvalsh(bad)[0]
assert bad_low < -0.1

# ---- z^T L z = 0: no gradient and no field can drive a current
P = np.eye(3) - np.outer(z3, z3) / (z3 @ z3)
L0 = P @ S @ P
assert abs(z3 @ L0 @ z3) < 1e-12
assert np.linalg.norm(L0 @ z3) < 1e-12
assert abs(z3 @ L0 @ rng.normal(size=3)) < 1e-12

# ---- worked example: rough values for spinel growth
T = 1673.0                      # K
G = 0.35                        # eV per formula unit, size of reaction energy
thick_nm = 1000.0
lattice_nm = 0.81
D = np.array([1e-10, 1e-13, 1e-14])    # cm2/s for Mg, Al, O
corr = 0.2                      # chosen Mg-Al cross coefficient, normalized
eps_r = 8.0
q = const.e
kT = const.k * T / q            # eV
eps = eps_r * const.epsilon_0 / 100    # F/cm
c_Mg = 8 / (lattice_nm * 1e-7)**3      # 8 formula units per cubic cell
c = c_Mg * np.array([1.0, 2.0, 4.0])
thick = thick_nm * 1e-7         # cm


def layer_L(cross, al_factor=1.0):
    d = c * D / kT
    d[1] *= al_factor
    L = np.diag(d)
    L[0, 1] = L[1, 0] = cross * np.sqrt(d[0] * d[1])
    return L


def gradients(length):
    return np.array([-G, G / 2, 0.0]) / length


def growth_rate(J):
    """cm/s: Al consumed at the MgO side, Mg at the Al2O3 side."""
    assert J[0] > 0 > J[1]
    return (J[0] - J[1] / 2) / c_Mg


L = layer_L(corr)
g = gradients(thick)
J, p = solve_zero_current(L, z3, g)
Lp = reduced(L, z3)
assert np.allclose(J, -Lp @ g, rtol=1e-7)
p_formula = -(z3 @ L @ g) / (z3 @ L @ z3)
assert abs(p / p_formula - 1) < 1e-9
J_free = -L @ g
eig_L = np.linalg.eigvalsh(L)
eig_Lp = np.linalg.eigvalsh(Lp)
assert abs(eig_Lp[0]) < 1e-6 * eig_Lp[1]

# another split between chemical and electric potential: same fluxes
g_other = g - g[0] / z3[0] * z3
J_other, p_other = solve_zero_current(L, z3, g_other)
assert np.allclose(J, J_other, rtol=1e-7)

# open circuit: displacement current drives the field to zero current
sigma = q * (z3 @ L @ z3)       # S/cm
tau = eps / sigma               # s


def field_change(t, y):
    current = q * (z3 @ (-L @ (g + z3 * y[0])))
    return [current / eps]


relax = solve_ivp(field_change, (0, 25 * tau), [0.0], t_eval=[tau, 25 * tau],
                  rtol=1e-9, atol=1e-8)
assert abs(relax.y[0, 1] / p_formula - 1) < 1e-6
left_over = 1 - relax.y[0, 0] / p_formula
assert abs(left_over - np.exp(-1)) < 1e-6

# parabolic growth from time integration with fluxes solved at each step
rate = growth_rate(J)
k_par = rate * thick            # cm2/s in l^2 = l0^2 + 2 k t
final = 10 * thick
t_grow = (final**2 - thick**2) / (2 * k_par)


def grow(s, y):
    flux = solve_zero_current(L, z3, gradients(y[0] * thick))[0]
    return [growth_rate(flux) * t_grow / thick]


run = solve_ivp(grow, (0, 1), [1.0], rtol=1e-8, atol=1e-9)
assert abs(run.y[0, -1] * thick / final - 1) < 1e-5

heat = q * (g @ Lp @ g)         # W/cm3
heat_free = q * (g @ L @ g)
assert abs(heat / (-q * (J @ g)) - 1) < 1e-7 and heat < heat_free

# ---- sizes of neglected effects
# electronic carrier with free access of oxygen gas (uniform oxygen potential)
leak_share = 0.01
L4 = np.zeros((4, 4))
L4[:3, :3] = L
L4[3, 3] = leak_share * sigma / q
J4, p4 = solve_zero_current(L4, np.append(z3, -1.0), np.append(g, 0.0))
leak_factor = growth_rate(J4) / rate

# cross coefficient absent or reversed
factor_zero = growth_rate(solve_zero_current(layer_L(0.0), z3, g)[0]) / rate
factor_neg = growth_rate(solve_zero_current(layer_L(-corr), z3, g)[0]) / rate

# Al mobility varying tenfold across the layer: each flux is taken as uniform,
# so the fixed spinel composition is imposed only on average over the slices
n_slice = 20
factors = 10**((np.arange(n_slice) + 0.5) / n_slice - 0.5)
L_unit, g_unit = 1e10, G / thick
slices = [layer_L(corr, s) / L_unit for s in factors]
m = 3 * n_slice
big = np.zeros((m + 4, m + 4))  # unknowns: slice forces, J, mean e p
rhs = np.zeros(m + 4)
for i, Li in enumerate(slices):
    rows = slice(3 * i, 3 * i + 3)
    big[rows, rows] = Li
    big[rows, m:m + 3] = np.eye(3)
    big[m:m + 3, rows] = np.eye(3) / n_slice
big[m:m + 3, m + 3] = -z3
rhs[m:m + 3] = g / g_unit
big[m + 3, m:m + 3] = z3
J_var = np.linalg.solve(big, rhs)[m:m + 3] * L_unit * g_unit
L_mean = np.linalg.inv(np.mean([np.linalg.inv(x) for x in slices], axis=0))
assert np.allclose(J_var, -reduced(L_mean * L_unit, z3) @ g, rtol=1e-6)
var_factor = growth_rate(J_var) / rate

# grain boundaries along the flux, columnar square grains
gb_width_nm, grain_nm, gb_ratio = 1.0, 1000.0, 1000.0
gb_share = 2 * gb_width_nm / grain_nm
gb_factor = 1 - gb_share + gb_share * gb_ratio

# nonlinear hopping, departure from neutrality, screening length
hop_nm = 0.3
force = g + z3 * p
hop = np.max(np.abs(force)) * hop_nm * 1e-7 / (2 * kT)
hop_error = np.sinh(hop) / hop - 1
charge_density = eps * abs(p) / (q * thick)
defects = 1e18                  # 1/cm3 of each sign, singly charged
debye_nm = np.sqrt(eps * kT / (q * 2 * defects)) * 1e7


def show(label, values, unit, fmt='.4g'):
    text = ', '.join(format(x, fmt) for x in np.atleast_1d(values))
    print(f'{label}: {text} {unit}'.rstrip())


show('random matrices tested', n_cases, '', 'd')
show('lowest eigenvalue / norm of L, random cases', lowest, '', '.1e')
show('relative asymmetry, nonreciprocal case', asymmetry, '')
show('lowest eigenvalue, indefinite L = diag(1,-0.2), z=(1,1)', bad_low, '')
print('Order of species: Mg2+, Al3+, O2-; x runs from MgO to Al2O3')
show('temperature', T, 'K')
show('kT', kT, 'eV')
show('reaction energy G', G, 'eV per formula unit')
show('layer thickness', thick_nm, 'nm')
show('lattice parameter', lattice_nm, 'nm')
show('relative permittivity', eps_r, '')
show('diffusivities', D, 'cm2/s')
show('concentrations', c, '1/cm3')
show('normalized Mg-Al cross coefficient', corr, '')
show('gradients g', g, 'eV/cm')
for name, matrix in (('L', L), ("L'", Lp)):
    for i in range(3):
        show(f'{name} row {i + 1}', matrix[i], '1/(eV cm s)')
show('eigenvalues of L', eig_L, '1/(eV cm s)')
show("nonzero eigenvalues of L'", eig_Lp[1:], '1/(eV cm s)')
show("zero eigenvalue of L' / largest of L", eig_Lp[0] / eig_L[-1], '', '.1e')
show('z^T L z', z3 @ L @ z3, '1/(eV cm s)')
show('ionic conductivity', sigma, 'S/cm')
show('potential gradient p', p, 'V/cm')
show('field strength', abs(p) * 1e-6, 'MV/cm')
show('potential difference across layer', p * thick, 'V')
show('p with the split that makes g_Mg zero', p_other, 'V/cm')
show('total forces g + z e p', force, 'eV/cm')
show('fluxes without field', J_free, '1/(cm2 s)')
show('current density without field', q * (z3 @ J_free), 'A/cm2')
show('fluxes at zero current', J, '1/(cm2 s)')
show('dissipation without field', heat_free, 'W/cm3')
show('dissipation at zero current', heat, 'W/cm3')
show('growth rate', rate * 1e7, 'nm/s')
show('parabolic constant k', k_par, 'cm2/s')
show('time from 1000 nm to 10000 nm', t_grow / 3600, 'h')
show('field relaxation time', tau, 's')
show('electronic / ionic conductivity assumed', leak_share, '')
show('growth factor, electronic leak with O2 access', leak_factor, '')
show('potential gradient with that leak', p4, 'V/cm')
show('growth factor, cross coefficient 0', factor_zero, '')
show('growth factor, cross coefficient reversed', factor_neg, '')
show('growth factor, Al mobility varying tenfold, uniform J', var_factor, '')
show('boundary width, grain size', [gb_width_nm, grain_nm], 'nm')
show('boundary / bulk mobility assumed', gb_ratio, '')
show('growth factor, grain boundaries', gb_factor, '')
show('hop length assumed', hop_nm, 'nm')
show('error of linear hopping law, symmetric barriers', hop_error, '', '.1e')
show('interface charge for p, spread over layer', charge_density, '1/cm3')
show('charged defects of each sign assumed', defects, '1/cm3')
show('screening length', debye_nm, 'nm')
print('tests ok')
```

Printed output:

```
random matrices tested: 100
lowest eigenvalue / norm of L, random cases: -3.3e-16
relative asymmetry, nonreciprocal case: 0.9164
lowest eigenvalue, indefinite L = diag(1,-0.2), z=(1,1): -0.5
Order of species: Mg2+, Al3+, O2-; x runs from MgO to Al2O3
temperature: 1673 K
kT: 0.1442 eV
reaction energy G: 0.35 eV per formula unit
layer thickness: 1000 nm
lattice parameter: 0.81 nm
relative permittivity: 8
diffusivities: 1e-10, 1e-13, 1e-14 cm2/s
concentrations: 1.505e+22, 3.011e+22, 6.021e+22 1/cm3
normalized Mg-Al cross coefficient: 0.2
gradients g: -3500, 1750, 0 eV/cm
L row 1: 1.044e+13, 9.339e+10, 0 1/(eV cm s)
L row 2: 9.339e+10, 2.088e+10, 0 1/(eV cm s)
L row 3: 0, 0, 4.177e+09 1/(eV cm s)
L' row 1: 4.777e+10, -2.911e+10, 4.102e+09 1/(eV cm s)
L' row 2: -2.911e+10, 1.944e+10, 4.835e+07 1/(eV cm s)
L' row 3: 4.102e+09, 4.835e+07, 4.175e+09 1/(eV cm s)
eigenvalues of L: 4.177e+09, 2.005e+10, 1.044e+13 1/(eV cm s)
nonzero eigenvalues of L': 5.213e+09, 6.617e+10 1/(eV cm s)
zero eigenvalue of L' / largest of L: -1.2e-17
z^T L z: 4.309e+13 1/(eV cm s)
ionic conductivity: 6.904e-06 S/cm
potential gradient p: 1709 V/cm
field strength: 0.001709 MV/cm
potential difference across layer: 0.1709 V
p with the split that makes g_Mg zero: -41.2 V/cm
total forces g + z e p: -82.4, 6876, -3418 eV/cm
fluxes without field: 3.638e+16, 2.903e+14, 0 1/(cm2 s)
current density without field: 0.0118 A/cm2
fluxes at zero current: 2.181e+14, -1.359e+14, 1.427e+13 1/(cm2 s)
dissipation without field: 20.32 W/cm3
dissipation at zero current: 0.1604 W/cm3
growth rate: 0.19 nm/s
parabolic constant k: 1.9e-12 cm2/s
time from 1000 nm to 10000 nm: 72.35 h
field relaxation time: 1.026e-07 s
electronic / ionic conductivity assumed: 0.01
growth factor, electronic leak with O2 access: 2.244
potential gradient with that leak: 1692 V/cm
growth factor, cross coefficient 0: 1.068
growth factor, cross coefficient reversed: 1.056
growth factor, Al mobility varying tenfold, uniform J: 0.8227
boundary width, grain size: 1, 1000 nm
boundary / bulk mobility assumed: 1000
growth factor, grain boundaries: 2.998
hop length assumed: 0.3 nm
error of linear hopping law, symmetric barriers: 8.5e-08
interface charge for p, spread over layer: 7.555e+13 1/cm3
charged defects of each sign assumed: 1e+18 1/cm3
screening length: 5.645 nm
tests ok
```
